# Ballistic Thermopower of a Planar Barrier with Its Top at the Fermi Level

**Setting.** A hot and a cold electron reservoir are separated by a planar semiconductor barrier. Energies are measured from the band edge of the reservoirs, where the effective mass is $m_w$. The barrier has a parabolic band with edge (top) at $V$ and mass $m_b$. The wavevector $\mathbf k_\parallel$ along the plane is conserved. An electron crosses with certainty if its longitudinal energy in the barrier, $E-V-\hbar^2k_\parallel^2/2m_b$, is positive, and is otherwise reflected. There is no scattering in the barrier. The reservoirs have Fermi functions $f_h$ and $f_c$, with temperatures taken right at the barrier.

The charge of an electron is $-e$, and a voltmeter reads differences of $-\mu/e$, where $\mu$ is the Fermi level. The thermopower is defined at zero current by

$$S=-\frac{V_h-V_c}{T_h-T_c}.$$

Use the Fermi-Dirac integrals

$$F_j(\eta)=\frac{1}{\Gamma(j+1)}\int_0^\infty\frac{x^j\,dx}{1+e^{x-\eta}},\qquad \eta=\frac{\mu-V}{k_BT}.$$

## Part (a)

Express the net electron flux per area as an integral over energy. Which mass enters, and when does the count of states fail?

**Answer.** With two spins, the flux leaving the hot side is

$$J_h=2\int\frac{d^2k_\parallel}{(2\pi)^2}\int\frac{dk_x}{2\pi}\,v_x f_h ,$$

taken over the states that cross. At fixed $\mathbf k_\parallel$, $v_x=\hbar^{-1}\partial E/\partial k_x$, so $v_x\,dk_x=dE/\hbar$. The velocity cancels the one-dimensional density of states. Subtracting the opposite flux gives

$$J=\frac1h\int_V^\infty M(E)\,(f_h-f_c)\,dE .$$

Here $M(E)$ counts the open transverse states per area. They fill a disc of radius $k_m$, with $\hbar^2k_m^2/2m_b=E-V$:

$$M(E)=\frac{2\,\pi k_m^2}{(2\pi)^2}=\frac{k_m^2}{2\pi}=\frac{m_b}{\pi\hbar^2}(E-V).$$

The barrier mass enters because the barrier decides which $\mathbf k_\parallel$ can pass. The reservoir must also contain these wavevectors, which requires $\hbar^2k_m^2/2m_w<E$, or $(E-V)m_b/m_w<E$. For $m_b>m_w$ this holds as long as

$$E-V<\frac{m_w}{m_b-m_w}\,V .$$

Above that energy the reservoir limits the count. For an ellipsoidal valley the allowed $\mathbf k_\parallel$ fill an ellipse whose axes scale as $\sqrt{E-V}$. Its area is still proportional to $E-V$, and only the prefactor changes.

## Part (b)

Linearize the flux and express $S$ through $F_0$ and $F_1$.

**Answer.** Let $\delta\mu=\mu_h-\mu_c$ and $\delta T=T_h-T_c$. Since $f$ depends on $(E-\mu)/k_BT$, to first order

$$f_h-f_c=\left(-\frac{\partial f}{\partial E}\right)\left[\delta\mu+\frac{E-\mu}{T}\,\delta T\right].$$

The bracket is already of first order, so a small shift of the barrier top with bias affects $J$ only in second order. Define

$$K_n=\int_V^\infty M(E)(E-\mu)^n\left(-\frac{\partial f}{\partial E}\right)dE .$$

Then $hJ=K_0\,\delta\mu+K_1\,\delta T/T$. Setting $J=0$ gives $\delta\mu=-K_1\delta T/(TK_0)$. Because $V_h-V_c=-\delta\mu/e$,

$$S=\frac{\delta\mu}{e\,\delta T}=-\frac{1}{eT}\frac{K_1}{K_0}.$$

Now put $x=(E-V)/k_BT$, so that $E-\mu=k_BT(x-\eta)$ and $f=1/(1+e^{x-\eta})$. Integrate by parts. The boundary terms vanish, at $x=0$ through the power of $x$ and at infinity through $f$:

$$\int_0^\infty x\left(-\frac{df}{dx}\right)dx=\int_0^\infty f\,dx=F_0,\qquad
\int_0^\infty x^2\left(-\frac{df}{dx}\right)dx=2\int_0^\infty xf\,dx=2F_1 .$$

The prefactor of $M$, and with it the mass, cancels in the ratio:

$$S=-\frac{k_B}{e}\left[\frac{2F_1(\eta)}{F_0(\eta)}-\eta\right].$$

## Part (c)

The barrier top coincides with the Fermi level. Show that $|S|$ is about 204 µV/K. Compare with Boltzmann statistics and with a single transverse mode.

**Answer.** Here $\eta=0$. The first integral is elementary:

$$F_0(0)=\int_0^\infty\frac{e^{-x}}{1+e^{-x}}dx=\Big[-\ln(1+e^{-x})\Big]_0^\infty=\ln2 .$$

For the second, expand $1/(1+e^x)=\sum_{n\ge1}(-1)^{n+1}e^{-nx}$ for $x>0$. After $N$ terms the error of this alternating series is at most $e^{-(N+1)x}$. Multiplied by $x$ and integrated, it contributes at most $1/(N+1)^2$, which vanishes as $N$ grows. Term-by-term integration is therefore allowed:

$$F_1(0)=\sum_{n=1}^\infty\frac{(-1)^{n+1}}{n^2}
=\sum_{n=1}^\infty\frac1{n^2}-2\sum_{n=1}^\infty\frac1{(2n)^2}
=\left(1-\frac12\right)\frac{\pi^2}{6}=\frac{\pi^2}{12}.$$

Hence

$$|S|=\frac{k_B}{e}\,\frac{2(\pi^2/12)}{\ln2}=\frac{k_B}{e}\,\frac{\pi^2}{6\ln2}
=86.173\times2.37314\ \mathrm{\mu V/K}=204.5\ \mathrm{\mu V/K}.$$

Neither mass nor temperature appears, provided the top stays at the Fermi level as $T$ changes.

With Boltzmann statistics, $f=e^{-x}$, the ratio would be $\int x^2e^{-x}dx/\int xe^{-x}dx=2$, or 172.3 µV/K. The Fermi function is flatter near the top, which moves the weight $-df/dx$ to higher energies.

For a single transverse mode $M$ is constant, and the ratio is $\int x(-df/dx)dx/\int(-df/dx)dx=\ln2/(1/2)=2\ln2$, or 119.5 µV/K. The planar geometry raises the value because more transverse states open as the energy rises.

## Part (d)

Find the limits of a high and of a deeply submerged barrier, the slope at $\eta=0$, and the Peltier heat per electron.

**Answer.** Write $s=|S|e/k_B$. For a high barrier, $\eta\to-\infty$, both integrals tend to $e^\eta$, so $s\to2-\eta$. Each electron carries the barrier height plus $2k_BT$.

For the opposite limit, note that $\partial f/\partial\eta=-\partial f/\partial x$. Integration by parts then gives $F_1'=F_0$, and direct integration gives $F_0=\ln(1+e^\eta)=\eta+\ln(1+e^{-\eta})$. Therefore

$$F_1(\eta)=\frac{\pi^2}{12}+\frac{\eta^2}{2}+\int_0^\eta\ln(1+e^{-t})\,dt
\;\to\;\frac{\eta^2}{2}+\frac{\pi^2}{6},$$

because expanding the logarithm makes the last integral tend to $\sum(-1)^{n+1}/n^2=\pi^2/12$. With $F_0\to\eta$,

$$s\to\frac{\eta^2+\pi^2/3}{\eta}-\eta=\frac{\pi^2}{3\eta}.$$

Electrons above and below the Fermi level then nearly cancel. For $m_b>m_w$ this form requires the Fermi level to lie well below the supply limit of part (a). Well above that limit the reservoir sets $M\propto E$, and $s\to\pi^2k_BT/3\mu$ with $\mu$ counted from the reservoir band edge. Between the limits, $|S|$ is 350.2 µV/K at $\eta=-2$ and 112.4 µV/K at $\eta=2$.

For the slope, use $F_1'=F_0$ and $F_0'(0)=1/2$:

$$s'(0)=2-\frac{2F_1F_0'}{F_0^2}-1=1-\frac{\pi^2}{12(\ln2)^2}=-0.712 .$$

At equal temperatures a small $\delta\mu$ drives the flux $K_0\delta\mu/h$ and the heat flux $K_1\delta\mu/h$, with energy counted from $\mu$. The heat per electron is $K_1/K_0=eT|S|$. At 300 K and $\eta=0$ it is $2.37314\times25.852$ meV $=61.35$ meV.

## Part (e)

An n-GaAs/AlGaAs/n-GaAs barrier at 300 K has $V=\mu=0.10$ eV, $m_w=0.067\,m_e$, $m_b=0.077\,m_e$ and width $d=20$ nm. The barrier is doped so that it is neutral and flat. Find its conductance per area and its open-circuit voltage for 1 K, and check the supply of transverse wavevectors.

**Answer.** A voltage difference of size $U$ gives $\delta\mu=eU$ and a current density $eK_0\delta\mu/h$. Thus

$$\frac{G}{A}=\frac{e^2}{h}K_0=\frac{e^2}{h}\,\frac{m_bk_BT}{\pi\hbar^2}\,\ln2 .$$

The factor $m_bk_BT/\pi\hbar^2$ is $0.00832\ \mathrm{nm^{-2}}$, so $G/A=2.23\times10^7\ \mathrm{S/cm^2}$, a resistance of $4.48\times10^{-8}\ \mathrm{\Omega\,cm^2}$ between the two reservoirs. This includes the contact resistance that would remain without a barrier. The voltage for 1 K is 204.5 µV, with the hot side positive.

The supply limit lies $0.067\times0.10/0.010=0.67$ eV above the top, about $26k_BT$, and is harmless here.

As a separate test, the fluxes were integrated over three-dimensional momentum with these two masses. Reservoirs 0.1 K apart around 300 K were balanced to zero current. The resulting voltage gives 204.50 µV/K.

## Part (f)

How far do the neglected effects move the result for this structure?

**Answer.** Each effect is taken alone, with the other settings held fixed, and compared with 204.5 µV/K. The shifts need not add.

*Waves.* For sharp steps, consider an electron whose longitudinal energy is exactly at the top. Its wavefunction in the barrier is linear. Let the outgoing wave have unit amplitude and longitudinal wavevector $k$. Continuity of $\psi$ and $\psi'/m$ gives the slope $ikm_b/m_w$ in the barrier, so at the entrance $\psi=1-ikdm_b/m_w$. The incoming amplitude is $1-ikdm_b/2m_w$, and the transmission is

$$\mathcal T=\frac{1}{1+(kdm_b/2m_w)^2},$$

not one. Reflection just above the top removes electrons of low energy, which favours a larger $|S|$. Tunnelling admits electrons from below the Fermi level, which favours a smaller one. The full wave calculation gives 226.0 µV/K at 20 nm and 139.3 µV/K at 5 nm. The classical step is thus about 10% too low at 20 nm and fails at 5 nm.

*Band structure.* If $\hbar^2k^2/2m_b=\varepsilon(1+\alpha\varepsilon)$ with $\varepsilon=E-V$ and $\alpha=0.6$ /eV, then $M\propto\varepsilon(1+\alpha\varepsilon)$ and $|S|$ becomes 207.3 µV/K. Four L valleys, placed 0.22 eV above the top, have masses 1.9 and 0.075 $m_e$. For a barrier normal to a cube axis, each projects onto the plane with the mass $\sqrt{m_t(m_t+2m_l)/3}=0.311\,m_e$. Together they open $4\times0.311/0.077=16.2$ times as many states per energy as the central valley. Despite their small occupation they raise $|S|$ to 207.8 µV/K. This value is sensitive to the roughly known gap: 0.18 eV gives about 217 and 0.24 eV about 206 µV/K.

*Scattering.* With a mean free path $\lambda$ for backscattering, $M$ is multiplied by approximately $\lambda/(\lambda+d)$. A constant $\lambda$ cancels in $S$. It reduces the conductance per area to $(G/A)\lambda/(\lambda+d)$, which for $d\gg\lambda$ must equal the bulk value $en\mu_{\rm mob}/d$. A mobility of 3000 cm²/Vs and the barrier density $4.10\times10^{17}\ \mathrm{cm^{-3}}$ give $\lambda=en\mu_{\rm mob}/(G/A)=88$ nm. Letting $\lambda$ vary as $\varepsilon^{-1/2}$ or $\varepsilon^{1/2}$, with 88 nm at $\varepsilon=k_BT$, gives 194.9 or 210.3 µV/K. Rescaling $\lambda$ so that each law reproduces the mobility adds about 2 µV/K. These two laws do not bound the effect. Scattering by the ionized donors of a doped barrier varies more steeply, and $\lambda\propto\varepsilon^2$ at the same mobility, the extreme case of weak screening, would give about 246 µV/K.

*Alignment and charge.* A top 10 meV above the Fermi level gives 229.3 µV/K, and 10 meV below it 181.9 µV/K. If the barrier is left undoped, its own electrons lift the top. With the potential fixed at the barrier edges, the self-consistent rise is 18.3 meV and $|S|$ becomes 251.2 µV/K. Depletion of the adjoining GaAs is not included in these numbers; in the same local-density treatment it brings the rise to about 26 meV and $|S|$ to about 274 µV/K.

*Temperature.* At 400 K, with the emitter density kept at $2.71\times10^{18}\ \mathrm{cm^{-3}}$ and $V$ fixed, the Fermi energy falls to 0.095 eV. Then $\eta=-0.146$ and $|S|=213.6$ µV/K. Holding $V$ fixed leaves out the barrier's charge: with unchanged doping, the barrier would hold more electrons than donors at 400 K, which lifts its top by about 8 meV and raises $|S|$ to about 229 µV/K. The L valleys are also left out of this value; at 400 K and $\eta=0$ they alone add about 20 µV/K.

*The real case.* The parameters are rough typical values for GaAs with a barrier of low aluminium content. Among the effects sized here for a 20 nm barrier, control of the barrier top matters most: leaving the barrier undoped moves $|S|$ by 23% even with the potential fixed at the barrier edges. A barrier many $k_BT$ above the Fermi level is far from $\eta=0$. Where tunnelling and the upper valleys are weak, $s$ follows $2-\eta$, raised by about 0.4 through reflection if the steps are sharp. A measurement across a whole device also includes temperature drops and thermopower in the contact layers, which this model leaves out. The values for the main settings are collected in the numerical output.

## Computed results

```
kB/e: 86.173 uV/K
F0(0): 0.693147
F1(0): 0.822467
|S| e/kB at eta=0: 2.37314
|S| at eta=0: 204.50 uV/K
|S| from open-circuit flux balance: 204.50 uV/K
|S| Boltzmann statistics at eta=0: 172.3 uV/K
|S| single transverse mode: 119.5 uV/K
|S| at eta=-2: 350.2 uV/K
|S| at eta=+2: 112.4 uV/K
slope d(|S|e/kB)/d(eta) at 0: -0.7119
temperature: 300 K
kB T: 25.85 meV
barrier top above emitter band edge: 0.10 eV
emitter Fermi energy: 0.10 eV
emitter mass: 0.067 m_e
barrier mass: 0.077 m_e
barrier width: 20.0 nm
emitter electron density: 2.71e+18 cm^-3
barrier electron density: 4.10e+17 cm^-3
mode density scale m kT/(pi hbar^2): 0.00832 nm^-2
ballistic conductance per area: 2.233e+07 S/cm2
contact resistance: 4.48e-08 ohm cm2
Peltier heat per electron: 61.35 meV
open-circuit voltage for 1 K: 204.5 uV
supply limit above barrier top: 0.67 eV
|S| with waves, 20 nm: 226.0 uV/K
|S| with waves, 5 nm: 139.3 uV/K
nonparabolicity alpha: 0.6 1/eV
|S| nonparabolic: 207.3 uV/K
L valleys above barrier top: 0.22 eV
L longitudinal mass: 1.9 m_e
L transverse mass: 0.075 m_e
L shadow mass per valley: 0.311 m_e
L/Gamma mode ratio, four valleys: 16.2
|S| with L valleys: 207.8 uV/K
barrier mobility: 3000 cm2/Vs
mean free path: 88 nm
|S| scattering, path ~ E^-1/2: 194.9 uV/K
|S| scattering, path ~ E^+1/2: 210.3 uV/K
relative permittivity: 12.5
undoped barrier: rise, uniform charge: 29.7 meV
undoped barrier: rise, self-consistent: 18.3 meV
|S| undoped barrier: 251.2 uV/K
|S| top 10 meV above Fermi level: 229.3 uV/K
|S| top 10 meV below Fermi level: 181.9 uV/K
higher temperature: 400 K
emitter Fermi energy at 400 K: 0.0950 eV
eta at 400 K: -0.146
|S| at 400 K, fixed doping: 213.6 uV/K
```
